# Linear specific heat of amorphous oxides from tunnelling two-level systems: verification in Python

```python
"""Linear heat capacity of tunnelling two-level systems (TLS) in a glass.

Result under test: C = (pi^2/6) n0 kB^2 T per volume, for a constant density
n0 of level splittings E (per volume and energy), with kB T << E_max.
Also tested: the double-well origin of E = sqrt(Delta^2 + Delta0^2), with
asymmetry Delta and tunnel splitting Delta0; the logarithmic dependence on
measuring time when the density Pbar is uniform in Delta and ln(Delta0);
the phonon background; and the sample-to-sample spread in small volumes.
x = E/(kB T); gamma = TLS-strain coupling; v = sound speed; rho = density.
"""
import numpy as np
from scipy.constants import k as kB, hbar, e as qe, atomic_mass
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

rng = np.random.default_rng(7)
PI2_6 = np.pi**2 / 6

# Chosen inputs: rough round values for a silica interlayer
n0_eV_nm3 = 1.0
rho = 2200.0
v = 4000.0
gamma_eV = 1.0
Emax_eV = 0.010
T0 = 0.1
t0 = 10.0
thickness_nm = 1.0
cap_side_nm = 1.0e5
gate_side_nm = 100.0

n0 = n0_eV_nm3 * 1e27 / qe          # per joule and cubic metre
gamma = gamma_eV * qe


def schottky(x):
    """Heat capacity of one TLS divided by kB."""
    return x**2 * np.exp(-x) / (1 + np.exp(-x))**2


# ---- Double well: particle of oxygen mass in V0((q/a)^2-1)^2 + force*q ----
half_distance = 0.03                # nm
mass = 16 * atomic_mass
kinetic = hbar**2 / (2 * mass) / qe * 1e18     # eV nm^2
q = np.linspace(-2.2 * half_distance, 2.2 * half_distance, 1501)
dq = q[1] - q[0]


def well_levels(barrier, force=0.0):
    potential = barrier * ((q / half_distance)**2 - 1)**2 + force * q
    diagonal = potential + 2 * kinetic / dq**2
    off = np.full(len(q) - 1, -kinetic / dq**2)
    return eigh_tridiagonal(diagonal, off, select='i', select_range=(0, 2))


barriers = np.array([0.050, 0.100, 0.150])     # eV
splittings, actions = [], []
for barrier in barriers:
    levels, _ = well_levels(barrier)
    splittings.append(levels[1] - levels[0])
    actions.append(quad(lambda s: np.sqrt(barrier / kinetic)
                        * (1 - (s / half_distance)**2),
                        -half_distance, half_distance)[0])
splittings, actions = np.array(splittings), np.array(actions)
action_slope = np.log(splittings[2] / splittings[0]) / (actions[2] - actions[0])
assert -1.0 < action_slope < -0.75

levels, states = well_levels(barriers[0])
third_level = levels[2] - levels[0]
q01 = abs(np.sum(states[:, 0] * q * states[:, 1]))
for ratio in (0.5, 1.0, 2.0, 4.0):
    force = ratio * splittings[0] / (2 * q01)
    tilted, _ = well_levels(barriers[0], force)
    expected = splittings[0] * np.sqrt(1 + ratio**2)
    assert abs((tilted[1] - tilted[0]) / expected - 1) < 3e-3
assert third_level > 50 * splittings[0]

# ---- Heat capacity from the free energy of an explicit list of levels ----
E_top = 80 * kB * 0.2
count = 100000
E_list = (np.arange(count) + 0.5) * E_top / count
dE = E_top / count


def heat_capacity_from_levels(T, weights):
    def free_energy(temp):
        return -kB * temp * np.sum(weights * np.log1p(np.exp(-E_list / (kB * temp))))
    h = 0.01 * T
    return -T * (free_energy(T + h) - 2 * free_energy(T) + free_energy(T - h)) / h**2


flat = np.full(count, n0 * dE)
coefficient = PI2_6 * n0 * kB**2
for T in (0.05, 0.1, 0.2):
    assert abs(heat_capacity_from_levels(T, flat) / (coefficient * T) - 1) < 1e-5
C_direct = heat_capacity_from_levels(T0, flat)
rising = flat * E_list / (kB * T0)
power_rising = np.log2(heat_capacity_from_levels(0.2, rising)
                       / heat_capacity_from_levels(0.1, rising))
assert abs(power_rising - 2) < 1e-4
C_lin = coefficient * T0

x_peak = brentq(lambda x: x * np.tanh(x / 2) - 2, 1, 4)
x_fine = np.linspace(0.01, 10, 100001)
assert abs(x_fine[np.argmax(schottky(x_fine))] - x_peak) < 2e-4

# ---- Finite band of splittings ----
for X in (2.0, 5.0, 12.0):
    assert quad(schottky, X, X + 60)[0] < (X**2 + 2 * X + 2) * np.exp(-X)
for X in (0.05, 0.3, 1.0):
    removed = quad(schottky, 0, X)[0]
    assert 0.8 * X**3 / 12 < removed < X**3 / 12


def band_fraction(T):
    return quad(schottky, 0, Emax_eV * qe / (kB * T))[0] / PI2_6


# ---- Phonon modes counted one by one in a periodic box ----
axis = np.arange(-60, 61)**2
radius = np.sqrt((axis[:, None, None] + axis[None, :, None]
                  + axis[None, None, :]).ravel().astype(float))
radius = radius[radius > 0]
mode_step = 0.5                     # mode energy over kB T per unit radius
half_x = mode_step * radius / 2
mode_sum = 3 * (1 + np.sum((half_x / np.sinh(half_x))**2))
assert abs(mode_sum / (2 * np.pi**2 / 5 * (2 * np.pi / mode_step)**3) - 1) < 1e-5
phonon_coefficient = 2 * np.pi**2 / 5 * kB * (kB / (hbar * v))**3
T_cross = np.sqrt(coefficient / phonon_coefficient)

# ---- Relaxation by one phonon: golden rule with an explicit mode sum ----


def max_rate(x, T):
    """Relaxation rate of a symmetric TLS (Delta = 0)."""
    return (3 * gamma**2 * (x * kB * T)**3
            / (2 * np.pi * rho * hbar**4 * v**5) / np.tanh(x / 2))


E_test = x_peak * kB * T0
box = 2 * np.pi * 30 * hbar * v / E_test
wave = 2 * np.pi * radius / box
omega = v * wave
width = 0.6 * E_test / 30
delta_function = (np.exp(-0.5 * ((hbar * omega - E_test) / width)**2)
                  / (width * np.sqrt(2 * np.pi)))
strain_squared = wave**2 * hbar / (2 * rho * box**3 * omega)
bose = 1 / np.expm1(hbar * omega / (kB * T0))
rate_sum = (2 * np.pi / hbar * 3 * gamma**2
            * np.sum(strain_squared * (2 * bose + 1) * delta_function))
# finite width of the smoothed delta function allows about 0.1 percent
assert abs(rate_sum / max_rate(x_peak, T0) - 1) < 5e-3

for asym, tunnel in ((1.0, 0.3), (0.2, 0.9)):
    energies, vec = np.linalg.eigh(0.5 * np.array([[asym, tunnel], [tunnel, -asym]]))
    element = abs(vec[:, 0] @ np.diag([1.0, -1.0]) @ vec[:, 1])
    assert abs(element - tunnel / (energies[1] - energies[0])) < 1e-12

# ---- Density of splittings by random draws of Delta and ln(Delta0) ----
draws = 2000000
asym = rng.uniform(0, 1.1, draws)
log_range = np.log(1.1 / 1e-5)
tunnel = 1.1 * np.exp(-rng.uniform(0, log_range, draws))
E_draw = np.hypot(asym, tunnel)
inside = (E_draw > 0.9) & (E_draw < 1.0)
reduced_time = 1e6                  # measuring time times maximum rate
absorbed = -np.expm1(-reduced_time * (tunnel[inside] / E_draw[inside])**2)
density_draw = absorbed.sum() / draws * 1.1 * log_range / 0.1
density_formula = 0.5 * (np.log(4 * reduced_time) + np.euler_gamma)
# sampling noise is about 0.3 percent
assert abs(density_draw / density_formula - 1) < 0.015

# ---- Time-dependent heat capacity: mean logarithm against full integral ----
log_integral = quad(lambda x: schottky(x) * np.log(x**3 / np.tanh(x / 2)),
                    1e-9, 80, limit=200)[0]


def mean_log(T, t):
    scale = 3 * gamma**2 * (kB * T)**3 / (2 * np.pi * rho * hbar**4 * v**5)
    return np.log(4 * t * scale) + np.euler_gamma + log_integral / PI2_6


x_grid = np.linspace(1e-4, 50, 2501)
y_grid = np.linspace(0, 25, 501)


def full_integral(T, t):
    """Heat capacity divided by Pbar kB^2 T, without the large-time formula."""
    reduced = t * max_rate(x_grid, T)
    inner = simpson(-np.expm1(-reduced[:, None] / np.cosh(y_grid)[None, :]**2),
                    x=y_grid, axis=1)
    return simpson(schottky(x_grid) * inner, x=x_grid)


for t in (1e-3, t0):
    assert abs(full_integral(T0, t) / (PI2_6 * mean_log(T0, t) / 2) - 1) < 2e-3
log_mean = mean_log(T0, t0)
exponent = 1 + 3 / log_mean
exponent_full = 1 + (np.log(full_integral(1.02 * T0, t0) / full_integral(T0 / 1.02, t0))
                     / (2 * np.log(1.02)))
assert abs(exponent_full - exponent) < 2e-3
Pbar = 2 * n0_eV_nm3 / log_mean

# ---- Sample-to-sample spread, each counted TLS taken as fully relaxed ----
I2 = (7 * np.pi**4 / 30 - 2 * np.pi**2) / 6
assert abs(quad(lambda x: schottky(x)**2, 0, 80)[0] - I2) < 1e-7


def relative_spread(active):
    return np.sqrt(I2 / active) / PI2_6


samples, active_test, x_top = 20000, 5.0, 40.0
numbers = rng.poisson(active_test * x_top, samples)
owner = np.repeat(np.arange(samples), numbers)
C_samples = np.bincount(owner, weights=schottky(rng.uniform(0, x_top, numbers.sum())),
                        minlength=samples)
spread_draw = C_samples.std() / C_samples.mean()
# sampling noise is below 1 percent
assert abs(spread_draw / relative_spread(active_test) - 1) < 0.04

kT_eV = kB * T0 / qe
cap_volume = cap_side_nm**2 * thickness_nm
gate_volume = gate_side_nm**2 * thickness_nm
active_cap = n0_eV_nm3 * kT_eV * cap_volume
active_gate = n0_eV_nm3 * kT_eV * gate_volume
wavelength_nm = 2 * np.pi * hbar * v / E_test * 1e9
assert wavelength_nm > 10 * thickness_nm
interaction = n0 * gamma**2 / (rho * v**2)

print(f"chosen n0 = {n0_eV_nm3:.1f} /(eV nm^3)")
print(f"chosen density = {rho:.0f} kg/m^3, sound speed = {v:.0f} m/s")
print(f"chosen coupling gamma = {gamma_eV:.1f} eV")
print(f"chosen E_max = {Emax_eV*1e3:.0f} meV")
print(f"chosen T = {T0:.1f} K, measuring time = {t0:.0f} s")
print(f"chosen layer thickness = {thickness_nm:.0f} nm")
print(f"chosen capacitor side = {cap_side_nm/1e3:.0f} um, gate side = {gate_side_nm:.0f} nm")
print(f"double well: mass = 16 u, half distance = {half_distance:.2f} nm")
for b, a, d in zip(barriers, actions, splittings):
    print(f"barrier {b*1e3:.0f} meV: action = {a:.2f}, Delta0 = {d*1e3:.3e} meV")
print(f"slope of ln(Delta0) against action = {action_slope:.3f}")
print(f"third level above ground, 50 meV barrier = {third_level*1e3:.1f} meV")
print(f"kB T = {kT_eV*1e6:.3f} ueV")
print(f"peak of one-TLS heat capacity: x = {x_peak:.4f}, C/kB = {schottky(x_peak):.4f}")
print(f"splitting at the peak = {x_peak*kT_eV*1e6:.2f} ueV")
print(f"pi^2/6 = {PI2_6:.6f}")
print(f"n0 in SI = {n0:.4e} /(J m^3)")
print(f"linear coefficient = {coefficient:.4f} J/(m^3 K^2)")
print(f"C at T, formula = {C_lin:.5f} J/(m^3 K)")
print(f"C at T, explicit levels = {C_direct:.5f} J/(m^3 K)")
print(f"power of T if density rises as E = {power_rising:.4f}")
print(f"capacitor layer heat capacity = {C_lin*cap_volume*1e-27:.3e} J/K")
print(f"active TLS number n0 kB T V, capacitor = {active_cap:.3e}")
print(f"active TLS number n0 kB T V, gate = {active_gate:.4f}")
print(f"I2 = {I2:.5f}")
print(f"relative spread of C, capacitor = {relative_spread(active_cap):.2e}")
print(f"relative spread of C, gate = {relative_spread(active_gate):.2f}")
print(f"spread test, 5 active TLS: drawn {spread_draw:.4f}, formula {relative_spread(5.0):.4f}")
print(f"shortest relaxation time at peak = {1e6/max_rate(x_peak, T0):.3f} us")
print(f"mean logarithm = {log_mean:.3f}")
print(f"Pbar implied by n0 = {Pbar:.4f} /(eV nm^3)")
print(f"local power of T = {exponent:.4f}, full integral = {exponent_full:.4f}")
print(f"change of C per tenfold time = {100*np.log(10)/log_mean:.1f} percent")
print(f"C at 1 ms over C at 10 s = {mean_log(T0, 1e-3)/log_mean:.3f}")
print(f"phonon coefficient = {phonon_coefficient:.4f} J/(m^3 K^4)")
print(f"crossover temperature, constant TLS density = {T_cross:.3f} K")
print(f"phonon C over TLS C at 0.1 K = {(T0/T_cross)**2:.4f}")
print(f"linear-law TLS C over Debye phonon C at 4 K = {(T_cross/4)**2:.4f}")
print(f"finite band: C over linear law at 10 K = {band_fraction(10):.5f}")
print(f"finite band: C over linear law at 300 K = {band_fraction(300):.5f}")
print(f"phonon wavelength at peak splitting = {wavelength_nm:.0f} nm")
print(f"TLS interaction over kB T, bulk estimate = {interaction:.2e}")
print("all assertions hold")
```

Output:

```
chosen n0 = 1.0 /(eV nm^3)
chosen density = 2200 kg/m^3, sound speed = 4000 m/s
chosen coupling gamma = 1.0 eV
chosen E_max = 10 meV
chosen T = 0.1 K, measuring time = 10 s
chosen layer thickness = 1 nm
chosen capacitor side = 100 um, gate side = 100 nm
double well: mass = 16 u, half distance = 0.03 nm
barrier 50 meV: action = 7.83, Delta0 = 9.047e-02 meV
barrier 100 meV: action = 11.07, Delta0 = 6.261e-03 meV
barrier 150 meV: action = 13.55, Delta0 = 7.200e-04 meV
slope of ln(Delta0) against action = -0.844
third level above ground, 50 meV barrier = 26.4 meV
kB T = 8.617 ueV
peak of one-TLS heat capacity: x = 2.3994, C/kB = 0.4392
splitting at the peak = 20.68 ueV
pi^2/6 = 1.644934
n0 in SI = 6.2415e+45 /(J m^3)
linear coefficient = 1.9571 J/(m^3 K^2)
C at T, formula = 0.19571 J/(m^3 K)
C at T, explicit levels = 0.19571 J/(m^3 K)
power of T if density rises as E = 2.0000
capacitor layer heat capacity = 1.957e-18 J/K
active TLS number n0 kB T V, capacitor = 8.617e+04
active TLS number n0 kB T V, gate = 0.0862
I2 = 0.49826
relative spread of C, capacitor = 1.46e-03
relative spread of C, gate = 1.46
spread test, 5 active TLS: drawn 0.1914, formula 0.1919
shortest relaxation time at peak = 0.521 us
mean logarithm = 19.263
Pbar implied by n0 = 0.1038 /(eV nm^3)
local power of T = 1.1557, full integral = 1.1557
change of C per tenfold time = 12.0 percent
C at 1 ms over C at 10 s = 0.522
phonon coefficient = 1.9111 J/(m^3 K^4)
crossover temperature, constant TLS density = 1.012 K
phonon C over TLS C at 0.1 K = 0.0098
linear-law TLS C over Debye phonon C at 4 K = 0.0640
finite band: C over linear law at 10 K = 0.99911
finite band: C over linear law at 300 K = 0.00287
phonon wavelength at peak splitting = 800 nm
TLS interaction over kB T, bulk estimate = 4.55e-03
all assertions hold
```
